# Grote-Hynes Transmission Coefficient for a Barrier Coupled to a Cavity Mode: a program that tests the result

```python
# Grote-Hynes transmission coefficient of a barrier coupled to a cavity mode (atomic units).
# H = v^2/2 + V(x) + p^2/2 + (w q + lam mu(x))^2/2 ; x mass-weighted, w cavity frequency,
# V''=-wb^2 at the barrier, w0^2 in the well, g = lam mu'(barrier), g0 = lam mu'(well).
# Claim: kappa = s/wb, s^2 + g^2 s^2/(s^2+w^2) = wb^2. For g^2 = A w^n, 0<n<2, kappa is
# minimal at w* = s* sqrt(n/(2-n)); n=1: w* = sqrt(wb^2+A^2/16)-A/4, independent of w0.
# n=0 and n>=2 are monotonic. Also: solvent bath, N spectators, harmonic quantum factor Xi.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

KH = pc['kelvin-hartree relationship'][0]
CM = pc['hartree-inverse meter relationship'][0] / 100
TAU = pc['atomic unit of time'][0]

def kappa_formula(w, g2, wb=1.0):
    B = w*w + g2 - wb*wb
    return np.sqrt(0.5*(-B + np.sqrt(B*B + 4*wb*wb*w*w))) / wb

def kappa_eig(w, g2, N=0, g02=0.0, w0=1.0, bath=()):   # units wb = 1, explicit Hessian
    dim = 2 + N + len(bath)
    c = np.zeros(dim); c[0] = np.sqrt(g2); c[1] = w; c[2:2+N] = np.sqrt(g02)
    H = np.outer(c, c); H[0, 0] -= 1.0
    for j in range(N): H[2+j, 2+j] += w0*w0
    for j, (cj, wj) in enumerate(bath):
        d = np.zeros(dim); d[0] = cj; d[2+N+j] = wj; H += np.outer(d, d)
    return np.sqrt(-np.linalg.eigvalsh(H)[0])

def argmin_log(f, lo, hi):
    r = minimize_scalar(lambda y: f(np.exp(y)), bounds=(np.log(lo), np.log(hi)),
                        method='bounded', options={'xatol': 1e-9})
    return np.exp(r.x)

# kernel transform by quadrature, Hessian eigenvalue and closed form agree
for w, g in [(0.3, 0.5), (1.0, 0.5), (3.0, 1.0), (0.5, 2.0)]:
    gam = lambda s: g*g*quad(lambda t: np.exp(-s*t), 0, 50/s, weight='cos', wvar=w,
                             epsabs=1e-12, limit=300)[0]
    s = brentq(lambda s: s*s + s*gam(s) - 1, 0.05, 1.0, xtol=1e-13)
    assert abs(s - kappa_formula(w, g*g)) < 1e-8
    assert abs(kappa_eig(w, g*g) - kappa_formula(w, g*g)) < 1e-12
# generalized Langevin equation along an exact two-mode trajectory
w, g = 1.3, 0.7
L = np.array([[0, 1, 0, 0], [1-g*g, 0, -g*w, 0], [0, 0, 0, 1], [-g*w, 0, -w*w, 0.]])
y0 = np.array([0.2, -0.4, 0.5, 0.3])
for t in (0.7, 2.5):
    y = expm(L*t) @ y0
    mem = quad(lambda u: g*g*np.cos(w*(t-u))*(expm(L*u) @ y0)[1], 0, t)[0]
    F = -g*((w*y0[2] + g*y0[0])*np.cos(w*t) + y0[3]*np.sin(w*t))
    assert abs((L @ y)[1] - (y[0] - mem + F)) < 1e-9
# position of the minimum, bare and with solvent bath plus spectators
bath = [(0.3, 0.2), (0.5, 0.7), (0.4, 1.5), (0.6, 4.0)]
for n in (0.5, 1.0, 1.5):
    r = np.sqrt(n/(2-n))
    for A in (0.25, 2.0):
        wm = argmin_log(lambda w: kappa_eig(w, A*w**n), 0.02, 50)
        s = brentq(lambda s: s*s + A*(r*s)**n/(1+r*r) - 1, 1e-6, 1)
        assert abs(wm/(r*s) - 1) < 1e-5 and abs(kappa_eig(wm, A*wm**n) - s) < 1e-9
        if n == 1.0: assert abs(wm - (np.sqrt(1 + A*A/16) - A/4)) < 1e-5
        f = lambda w: kappa_eig(w, A*w**n, 20, 0.05*w**n, 2.0, bath)
        wm = argmin_log(f, 0.02, 50); s = f(wm)
        assert abs(wm/(r*s) - 1) < 1e-4
        lhs = s*s*(1 + sum(c*c/(s*s+wj*wj) for c, wj in bath)) \
            + A*wm**n/(1 + wm*wm/s**2 + 20*0.05*wm**n/(s*s + 4.0))
        assert abs(lhs - 1) < 1e-10
grid = np.logspace(-2, 2, 81)
for n, sign in ((0, 1), (2, -1), (3, -1)):
    assert np.all(sign*np.diff([kappa_eig(w, 0.25*w**n) for w in grid]) > 0)
assert abs(kappa_eig(1e-4, 0.25) - np.sqrt(0.75)) < 1e-6
assert abs(kappa_eig(1e-3, 4.0)/(1e-3/np.sqrt(3)) - 1) < 1e-4
assert abs(kappa_eig(1e3, 0.25e6) - 1/np.sqrt(1.25)) < 1e-5
Aw = 1e-4; depth = 1 - kappa_eig(1.0, Aw)
assert abs(depth/(Aw/4) - 1) < 1e-3
half = lambda w: 1 - kappa_eig(w, Aw*w) - depth/2
assert abs(brentq(half, 0.01, 1) - (2-np.sqrt(3))) < 1e-3
assert abs(brentq(half, 1, 50) - (2+np.sqrt(3))) < 2e-3

# full anharmonic model
wb, Eb, M, mup, Ld, lam_ref, T = 0.002, 0.03, 1e4, 2.0, 2.0, 0.05, 300.0
kT = KH*T; xs = np.sqrt(M)*Ld
lam = lambda w: lam_ref*np.sqrt(w/wb)
A = (lam_ref*mup)**2/M/wb
def poly(w0):
    be = (w0*w0 - 2*wb*wb)/12; z = Eb/(wb*wb/4 + be/2)
    return (wb*wb - 6*be)/(4*z), be/z**2, np.sqrt(z)
mu = lambda x: mup*Ld*np.tanh(x/xs)
dmu = lambda x: mup*Ld/xs/np.cosh(x/xs)**2
def energy(x, q, w, a, b, dse=1.0):
    return Eb - wb*wb*x*x/2 + a*x**4 + b*x**6 + (w*q + lam(w)*mu(x))**2/2 \
        - (1-dse)*(lam(w)*mu(x))**2/2
def grad(x, q, w, l, a, b, dse=1.0):
    th = np.tanh(x/xs); m = l*mup*Ld*th; u = w*q + m; z = x*x
    return x*(-wb*wb + z*(4*a + 6*b*z)) + l*mup*Ld/xs*(1-th*th)*(u - (1-dse)*m), w*u
def stationary(y, w, a, b, dse=1.0):
    G = lambda v: np.array(grad(v[0], v[1], w, lam(w), a, b, dse)); h = 1e-2
    y = np.array(y, float)
    for _ in range(12):
        H = np.array([(G(y+h*e) - G(y-h*e))/(2*h) for e in np.eye(2)])
        y = y - np.linalg.solve(H, G(y))
    return y, np.linalg.eigvalsh((H + H.T)/2)
def modes(w, w0, dse=1.0):
    a, b, x0 = poly(w0)
    yr, er = stationary([-1.03*x0, 0.9*lam(w)*mu(x0)/w], w, a, b, dse)
    yb, eb = stationary([3.0, 2.0], w, a, b, dse)
    dE = energy(*yb, w, a, b, dse) - energy(*yr, w, a, b, dse)
    return np.sqrt(er), np.sqrt(-eb[0]), np.sqrt(eb[1]), dE
def rate(w, w0):
    Om, s, Od, dE = modes(w, w0)
    return Om[0]*Om[1]/(2*np.pi*Od)*np.exp(-dE/kT)
w0 = 0.004; a, b, x0 = poly(w0); wst = np.sqrt(wb*wb + A*A/16) - A/4
kap = lambda w: kappa_formula(w, A*w, wb)
for dse in (1.0, 0.0):
    gx, gq = grad(-40., 9., wst, lam(wst), a, b, dse)
    E = lambda x, q: energy(x, q, wst, a, b, dse)
    assert abs(gx/((E(-39.99, 9.) - E(-40.01, 9.))/0.02) - 1) < 1e-6
    assert abs(gq/((E(-40., 9.01) - E(-40., 8.99))/0.02) - 1) < 1e-6
qg = np.linspace(-400, 400, 8001)
pmf = lambda x: -kT*np.log(np.sum(np.exp(-energy(x, qg, wst, a, b)/kT)))
assert abs(pmf(0.0) - pmf(-x0) - Eb) < 1e-10
dE_nodse = modes(wst, w0, 0.0)[3]
assert abs(modes(wst, w0)[3] - Eb) < 1e-12 and abs(dE_nodse - Eb) > 1e-3
w0s = np.array([0.003, 0.004, 0.005]); w_tst = []
for v0 in w0s:
    for w in (0.5*wb, wst, v0):
        assert abs(rate(w, v0)/(v0/(2*np.pi)*kap(w)*np.exp(-Eb/kT)) - 1) < 1e-6
    w_tst.append(argmin_log(lambda w: np.log(rate(w, v0)), 0.2*wb, 5*wb))
    assert abs(w_tst[-1]/wst - 1) < 1e-3
Om = modes(w0, w0)[0]; g0res = lam(w0)*dmu(x0)
assert abs((Om[1] - Om[0])/g0res - 1) < 1e-6

# reactive flux from anharmonic trajectories: kappa = <exp(-vc^2/2kT)>
ws = wb*np.array([0.25, 0.8, 0.95, 1.1, 2.0, 4.0]); nod, wt = np.polynomial.hermite_e.hermegauss(8)
Tg, Wg, wg, ug, pg = np.meshgrid([T, T/10], w0s, ws, nod, nod, indexing='ij')
sig = np.sqrt(KH*Tg); ag, bg, _ = poly(Wg); lg = lam(wg); xc = 5*sig/wb
def side(v, dt=30.0, steps=220):
    y = np.array([0*v, v, ug*sig/wg, pg*sig]); out = 0*v
    def f(y):
        gx, gq = grad(y[0], y[2], wg, lg, ag, bg)
        return np.array([y[1], -gx, y[3], -gq])
    for _ in range(steps):
        k1 = f(y); k2 = f(y + dt/2*k1); k3 = f(y + dt/2*k2); k4 = f(y + dt*k3)
        y = y + dt/6*(k1 + 2*k2 + 2*k3 + k4)
        out = np.where((out == 0) & (np.abs(y[0]) > xc), np.sign(y[0]), out)
    return np.where(out == 0, np.sign(y[0]), out)
lo, hi = -5*sig, 5*sig
for _ in range(22):
    mid = (lo + hi)/2; up = side(mid) > 0
    hi = np.where(up, mid, hi); lo = np.where(up, lo, mid)
vc = (lo + hi)/2/sig
assert np.max(np.abs(vc)) < 4.9
ktr = np.einsum('abcij,i,j->abc', np.exp(-vc*vc/2), wt, wt)/(2*np.pi)
err = np.max(np.abs(ktr - kap(ws)), axis=(1, 2))
assert err[0] < 2e-3 and err[1] < 0.2*err[0]   # anharmonic error is linear in T
w_tr = []
for i in range(3):
    c = np.polyfit(np.log(ws[1:4]), ktr[0, i, 1:4], 2); w_tr.append(np.exp(-c[1]/(2*c[0])))
    assert abs(w_tr[-1]/wst - 1) < 0.04

# fixed collective coupling N lam^2: 1-kappa falls as 1/N (units wb = 1)
G2, G02, wr, w0r = A*wst/wb**2, (lam(wst)*dmu(x0)/wb)**2, wst/wb, w0/wb
assert abs(kappa_eig(wr, G2/40, 40, G02/40, w0r) - kappa_eig(wr, G2/40, 1, G02, w0r)) < 1e-12
lim = G2/2/(1 + wr*wr + G02/(1 + w0r*w0r)); coll = {}
for N in (100, 10**6):
    coll[N] = 1 - kappa_eig(wr, G2/N, 1, G02, w0r)
    assert abs(N*coll[N]/lim - 1) < 1.0/N + 1e-6

# harmonic quantum factor: normal modes against Matsubara product
def log_xi(w, temp):
    be = 1/(KH*temp); Om, s, Od, _ = modes(w, w0); sh = lambda o: np.log(np.sinh(be*o/2)/(be*o/2))
    return sh(Om[0]) + sh(Om[1]) - sh(Od) - np.log(np.sin(be*s/2)/(be*s/2))
nu2 = (2*np.pi*kT*np.arange(1, 200001))**2
for w in (wst, w0):
    num = nu2 + w0*w0 + (lam(w)*dmu(x0))**2*nu2/(nu2 + w*w)
    den = nu2 - wb*wb + A*w*nu2/(nu2 + w*w)
    assert abs(np.sum(np.log(num/den)) - log_xi(w, T)) < 1e-5   # tail of product ~3e-6
xi0 = np.sinh(w0/kT/2)/w0*wb/np.sin(wb/kT/2)
qr = lambda w, temp: np.log(kap(w)) + log_xi(w, temp)
wq, wq_hot = argmin_log(lambda w: qr(w, T), 0.2*wb, 8*wb), argmin_log(lambda w: qr(w, 10*T), 0.2*wb, 8*wb)
assert wq > 1.3*wst and abs(wq_hot/wst - 1) < 0.02

P = lambda s, v, u='': print(f'{s} = {v:.6g} {u}')
P('wb', wb, f'Eh ({wb*CM:.1f} cm^-1)'); P('w0', w0, f'Eh ({w0*CM:.1f} cm^-1)')
P('Eb', Eb, 'Eh'); P('M', M, 'm_e'); P("mu'", mup, 'e'); P('L', Ld, 'bohr'); P('T', T, 'K')
P('kT', kT, 'Eh'); P('Eb/kT', Eb/kT); P('quartic a', a, 'au'); P('sextic b', b, 'au')
P('well position R0', x0/np.sqrt(M), 'bohr'); P('dmu/dR at well', dmu(x0)*np.sqrt(M), 'e')
P('lambda at w=wb', lam_ref, 'au'); P('mode volume at w=wb', 4*np.pi/lam_ref**2, 'bohr^3')
P('eta', lam_ref/np.sqrt(2*wb), 'au'); P('g at w=wb', np.sqrt(A*wb), 'Eh'); P('A', A, 'Eh')
P('w*', wst, f'Eh ({wst*CM:.1f} cm^-1)'); P('g at w*', np.sqrt(A*wst), 'Eh')
P('kappa_min', kap(wst)); P('weak-coupling 1-A/(4wb)', 1 - A/(4*wb)); P('kappa at w=w0', kap(w0))
hf = lambda w: 1 - kap(w) - (1 - kap(wst))/2
print(f'half-depth points = {brentq(hf, 1e-5, wst):.6g}, {brentq(hf, wst, 0.1):.6g} Eh')
print(f'polaritons at w=w0 = {Om[0]:.6g}, {Om[1]:.6g} Eh; splitting g0 = {g0res:.6g} Eh')
m = modes(wst, w0)
print(f'at w*: Omega- {m[0][0]:.6g}, Omega+ {m[0][1]:.6g}, s {m[1]:.6g}, Omega_ts {m[2]:.6g} Eh')
k0 = w0/(2*np.pi)*np.exp(-Eb/kT)
P('k_TST', k0, f'au ({k0/TAU:.4g} s^-1)'); P('k at w*', rate(wst, w0), f'au ({rate(wst, w0)/TAU:.4g} s^-1)')
P('barrier without self-energy at w*', dE_nodse, 'Eh')
for i, v0 in enumerate(w0s):
    print(f'w0 {v0:.3f}: minimum TST {w_tst[i]:.5g}, trajectories {w_tr[i]:.4g} Eh')
for j, w in enumerate(ws):
    print(f'w {w:.4f} Eh: kappa n=1 {kap(w):.5f}, traj {ktr[0,1,j]:.5f}, n=0 {kappa_formula(w, A*wb, wb):.5f}')
P('max trajectory deviation at T', err[0]); P('max trajectory deviation at T/10', err[1])
P('n=0 kappa for w->0', kappa_formula(1e-9, A*wb, wb))
P('limit N(1-kappa)', lim)
for N in coll: P(f'1-kappa at N={N}', coll[N])
P('w0/kT', w0/kT); P('wb/(2 pi kT)', wb/(2*np.pi*kT)); P('Xi without cavity', xi0)
P('quantum rate ratio at w*', np.exp(qr(wst, T))/xi0)
P('quantum minimum at T', wq, 'Eh'); P('quantum rate ratio there', np.exp(qr(wq, T))/xi0)
P('quantum minimum at 10T', wq_hot, 'Eh')
print('done: every assertion held')
```

Running it gives:

```
wb = 0.002 Eh (438.9 cm^-1)
w0 = 0.004 Eh (877.9 cm^-1)
Eb = 0.03 Eh
M = 10000 m_e
mu' = 2 e
L = 2 bohr
T = 300 K
kT = 0.000950043 Eh
Eb/kT = 31.5775 
quartic a = 0 au
sextic b = 1.31687e-15 au
well position R0 = 1.5 bohr
dmu/dR at well = 1.19317 e
lambda at w=wb = 0.05 au
mode volume at w=wb = 5026.55 bohr^3
eta = 0.790569 au
g at w=wb = 0.001 Eh
A = 0.0005 Eh
w* = 0.0018789 Eh (412.4 cm^-1)
g at w* = 0.000969253 Eh
kappa_min = 0.939451 
weak-coupling 1-A/(4wb) = 0.9375 
kappa at w=w0 = 0.952647 
half-depth points = 0.000510053, 0.00737467 Eh
polaritons at w=w0 = 0.00360033, 0.00444403 Eh; splitting g0 = 0.0008437 Eh
at w*: Omega- 0.00185438, Omega+ 0.00405289, s 0.0018789, Omega_ts 0.002 Eh
k_TST = 1.23011e-17 au (0.5085 s^-1)
k at w* = 1.15563e-17 au (0.4778 s^-1)
barrier without self-energy at w* = 0.0377299 Eh
w0 0.003: minimum TST 0.0018789, trajectories 0.001881 Eh
w0 0.004: minimum TST 0.0018789, trajectories 0.001882 Eh
w0 0.005: minimum TST 0.0018789, trajectories 0.001885 Eh
w 0.0005 Eh: kappa n=1 0.97025, traj 0.97027, n=0 0.87681
w 0.0016 Eh: kappa n=1 0.94021, traj 0.94026, n=0 0.92568
w 0.0019 Eh: kappa n=1 0.93945, traj 0.93950, n=0 0.93638
w 0.0022 Eh: kappa n=1 0.94017, traj 0.94020, n=0 0.94540
w 0.0040 Eh: kappa n=1 0.95265, traj 0.95266, n=0 0.97567
w 0.0080 Eh: kappa n=1 0.97174, traj 0.97174, n=0 0.99272
max trajectory deviation at T = 0.000104444 
max trajectory deviation at T/10 = 1.0219e-05 
n=0 kappa for w->0 = 0.866025 
limit N(1-kappa) = 0.0618292 
1-kappa at N=100 = 0.000618126 
1-kappa at N=1000000 = 6.18292e-08 
w0/kT = 4.21033 
wb/(2 pi kT) = 0.335048 
Xi without cavity = 2.32721 
quantum rate ratio at w* = 0.909743 
quantum minimum at T = 0.00486163 Eh
quantum rate ratio there = 0.900183 
quantum minimum at 10T = 0.00188738 Eh
done: every assertion held
```
